# Charge induced in a perfectly screening electron sheet by a point ion

## Problem

An ion of charge $Z$ is held at distance $d$ from a thin, infinite electron sheet. The surrounding medium has uniform relative permittivity $\kappa$, and no other conductor is near. The sheet screens perfectly: its electrons rearrange until the electrostatic potential has the same value everywhere in the sheet.

(a) Find the induced charge density $\sigma(r)$ at distance $r$ from the foot of the perpendicular dropped from the ion.

(b) Integrate it over the sheet. How does the total compare with the ion charge?

(c) Evaluate the result for a singly ionized donor 30 nm from the centre of a GaAs quantum well, and judge how well a real electron layer meets the assumptions.

The algebra uses atomic units, in which the electron has charge $-1$ and a point charge $Z$ has potential $Z/(\kappa s)$ at distance $s$. The sheet lies at $z=0$ and the ion at $z=d$. Before the ion is added, the sheet and its background are neutral together; $\sigma$ is the change of the sheet's own charge density. It does not include the polarization of the medium.

## A tempting wrong solution

A perfect screen lets no field through, so the field behind it ($z<0$) vanishes. In front, the ion produces at the sheet the normal field

$$E_z=-\frac{Zd}{\kappa(r^2+d^2)^{3/2}} .$$

Gauss's law relates the surface charge to the jump of the normal field,

$$\kappa\,[E_z(0^+)-E_z(0^-)]=4\pi\sigma ,$$

and with $E_z(0^-)=0$ this gives

$$\sigma_{\rm wrong}(r)=-\frac{Zd}{4\pi(r^2+d^2)^{3/2}} .$$

Its integral over the sheet is $-Z/2$. The number even seems reasonable: half of the ion's field lines start away from the sheet, so the sheet should have to stop only the other half.

## Where it fails

Gauss's law is correct, and so is the zero field behind the sheet. The fault is the value used for $E_z(0^+)$, which must be the total field. The ion's own field is continuous through $z=0$ and cannot vanish on one side only. What cancels it behind the sheet is the field of the induced charge, and that charge also acts in front.

Close to the sheet, the induced charge contributes $+2\pi\sigma/\kappa$ to $E_z$ in front and $-2\pi\sigma/\kappa$ behind. Zero total field behind therefore requires

$$-\frac{Zd}{\kappa(r^2+d^2)^{3/2}}-\frac{2\pi\sigma}{\kappa}=0 ,$$

which gives twice $\sigma_{\rm wrong}$. In front the two contributions add, so the total field there is twice the ion's own. The field-line argument fails for the same reason: the induced charge bends the lines that start away from the sheet back towards it.

This repair took the zero field behind the sheet for granted. The solution below starts from the stated condition, constant potential in the sheet, and derives it.

## Solution

**Potential of one Fourier component.** Let a plane carry the charge density $\sigma(q)e^{i\mathbf q\cdot\mathbf r}$ with $q>0$. Away from the plane the potential obeys Laplace's equation and decays, so it has the form $\phi(q)e^{i\mathbf q\cdot\mathbf r}e^{-q|z|}$. The normal field jumps by $2q\phi(q)$ across the plane, and Gauss's law gives $2\kappa q\,\phi(q)=4\pi\sigma(q)$, or

$$\phi(q)=\frac{2\pi\sigma(q)}{\kappa q}.$$

The ion is a point density $Z\delta(\mathbf r)$ in the plane $z=d$. Every Fourier component of it equals $Z$, and its potential has decayed by $e^{-qd}$ on reaching the sheet.

**Screening condition.** A constant potential has no component with $q>0$, so

$$\frac{2\pi}{\kappa q}\left[Ze^{-qd}+\sigma(q)\right]=0
\quad\Rightarrow\quad \sigma(q)=-Ze^{-qd}.$$

A uniform extra density would also leave the potential constant in the sheet, so the condition alone does not exclude one. It is zero here because the sheet far from the ion stays undisturbed; $\sigma(q)$ therefore has no separate term at $q=0$.

The permittivity cancels because it weakens both potentials equally. Behind the sheet both contributions carry the same further factor $e^{-q|z|}$, so they cancel there too: the field is indeed zero. For $0<z<d$ the sheet contributes $-2\pi Ze^{-q(d+z)}/(\kappa q)$, which is the potential of an image charge $-Z$ at $z=-d$.

**Return to real space.** For $\kappa=1$ the ion's potential shows that $1/\sqrt{r^2+d^2}$ has the transform $2\pi e^{-qd}/q$. Differentiating both with respect to $d$ shows that $-d/(r^2+d^2)^{3/2}$ has the transform $-2\pi e^{-qd}$. Dividing by $2\pi$ and multiplying by $Z$ gives

$$\boxed{\sigma(r)=-\frac{Zd}{2\pi(r^2+d^2)^{3/2}}}$$

**Total charge.** With $u=r^2+d^2$ and $du=2r\,dr$, the charge inside radius $R$ is

$$Q(R)=\int_0^R\sigma\,2\pi r\,dr=-\frac{Zd}{2}\int_{d^2}^{R^2+d^2}u^{-3/2}du
=-Z\left[1-\frac{d}{\sqrt{R^2+d^2}}\right].$$

As $R\to\infty$ this tends to $-Z$: the induced charge cancels the ion charge exactly, for any $d$ and $\kappa$. The approach is slow, since the missing part falls only as $d/R$. Half of the charge lies within $R=\sqrt3\,d$ and 90% within $R=\sqrt{99}\,d$.

The charge $-Z$ is drawn from far away. An isolated sheet of finite size keeps its total charge, so the cloud near the ion is then balanced by an opposite charge elsewhere on the sheet.

## Numbers for a donor near a quantum well

For $d=30$ nm and $Z=1$, the peak excess electron density is

$$\frac{1}{2\pi d^2}=\frac{1}{2\pi(30\ \text{nm})^2}=1.77\times10^{10}\ \text{cm}^{-2},$$

or an induced charge of $-2.83\times10^{-3}$ µC/cm². At $r=d$ the density has fallen by $2^{3/2}$ to $6.25\times10^{9}$ cm⁻², and the enclosed charge is $-(1-1/\sqrt2)=-0.293$ e. Half of the charge lies within 52 nm, but 90% is reached only at 298.5 nm.

Take a sheet density of $3\times10^{11}$ cm⁻². The half-charge circle then holds about 25 electrons, which share half an excess electron: $\sigma$ is an average density, not a localized electron. The peak is 5.9% of the sheet density. This ratio matters for a negative ion, which repels electrons: the density cannot fall below zero, so the formula requires $1/(2\pi d^2)$ to stay below the sheet density. Here that means $d>30\sqrt{0.0589}\approx7.3$ nm.

## How perfect is a real sheet?

**Finite screening length.** Adding electrons costs kinetic energy, so a real sheet keeps some potential variation. For one valley and two spins, the states up to energy $E=k^2/2m$ number $k^2/2\pi=mE/\pi$ per area, with $m$ the effective mass. In the Thomas-Fermi model at zero temperature, a slowly varying potential $\phi$ thus induces $\sigma=-m\phi/\pi$. Inserting the total potential gives

$$\sigma=-\frac{2m}{\kappa q}\left[Ze^{-qd}+\sigma\right]
\quad\Rightarrow\quad
\sigma(q)=-\frac{Ze^{-qd}}{1+q\ell},\qquad \ell=\frac{\kappa}{2m}.$$

At $q\to0$ this is still $-Z$, so with no other conductor near, imperfect screening changes the shape and not the total. Writing $1/(1+q\ell)=\int_0^\infty e^{-s(1+q\ell)}ds$ shows that the cloud is an average of perfect-sheet clouds for ions at distances $d+\ell s$, with weight $e^{-s}$. It is therefore broader: lower near the centre and higher in the outer part.

With $m=0.067$ and $\kappa=12.9$, $\ell=5.09$ nm, and the peak is 0.767 of the perfect value. The potential left in the sheet is $\pi|\sigma|/m=2\pi\ell|\sigma|/\kappa$. Directly below the ion it is 0.485 meV, or 13% of the bare 3.72 meV. In this thin-layer model, the remainder is the part of the ion's potential that can still scatter the channel electrons; layer thickness and exchange change its size. A perfect sheet leaves none, so this limit serves for counting charge but cannot give a mobility.

**Layer thickness.** Let the electrons keep a fixed symmetric profile in the depth $u$, measured from the well centre. Averaging the potentials over it multiplies the ion term by $A=\langle e^{-qu}\rangle$ and the sheet term by $F=\langle e^{-q|u-u'|}\rangle$, so that

$$\sigma(q)=-\frac{Ze^{-qd}A}{q\ell+F}.$$

For $q>0$, $A>1$ because the exponential is convex, and $F<1$; both strengthen the response. For a 10 nm well with infinite walls and the same $\ell$, the peak ratio rises from 0.767 to 0.840. At $q=0$, $A=F=1$ and the total is unchanged.

**Exchange.** An electron at the Fermi wave number $k_F=\sqrt{2\pi n}$, with $n$ the sheet density, has the Hartree-Fock exchange energy

$$-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\frac{2\pi}{\kappa|\mathbf k-\mathbf k'|}
=-\frac{1}{2\pi\kappa}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=-\frac{2k_F}{\pi\kappa},$$

where the integral uses polar coordinates centred on the edge of the Fermi disc. The chemical potential $\pi n/m-2k_F/(\pi\kappa)$ has the slope $(\pi/m)[1-1/(\pi k_F\ell)]$, so $\ell$ shrinks by the bracket, to 2.78 nm. For a thin layer the peak ratio becomes 0.853. Correlation is left out, and the bracket is far from 1, so this is an estimate of size.

**Temperature.** At temperature $T$ and chemical potential $\mu$, the density is $n=(m/\pi)kT\ln(1+e^{\mu/kT})$. Its slope is $dn/d\mu=(m/\pi)(1-e^{-E_F/kT})$, where $E_F=\pi n/m=10.7$ meV. At 4 K, $kT=0.345$ meV and the correction is negligible. At 300 K, with the sheet density held fixed, $\ell$ grows to 15.0 nm and the thin-layer peak ratio falls to 0.555. This uses the long-wave slope at every $q$; the weaker response at finite $q$ lowers the ratio slightly, to about 0.55.

**A metal gate.** Let a gate lie parallel to the sheet at $z=L>d$, with both conductors screening perfectly. Measure the potential change caused by the ion and integrate it over the lateral plane. The result $\Phi(z)$ vanishes at $0$ and $L$, and is linear on either side of the ion. Call its slopes $a$ below the ion and $-b$ above. Then

$$ad=b(L-d),\qquad \kappa(a+b)=4\pi Z
\quad\Rightarrow\quad a=\frac{4\pi Z}{\kappa}\left(1-\frac dL\right).$$

The field behind the sheet is zero, so Gauss's law gives the sheet a charge $-\kappa a/4\pi=-Z(1-d/L)$. The gate carries the remaining $-Zd/L$. For $L=150$ nm the sheet holds $-0.80$ e. Its peak density drops by only 0.5%, so the missing charge comes from the outer part of the cloud.

**The real case.** These parameters are rough typical values for a modulation-doped GaAs/AlGaAs well at low temperature, with one extra donor added to an already neutral structure. The permittivities of the two materials differ by several percent, a step ignored here. Two assumptions fail noticeably. At 4 K the separate estimates put the peak about 15 to 23% below the perfect-sheet value. Thickness and exchange both raise the peak, however, so together they bring it closer to that value: putting $\ell=2.78$ nm into the thickness formula leaves it about 5% below, or about 9% if the weakening of exchange by the layer's thickness is included. Both figures assume infinite walls and a uniform permittivity. A barrier of 0.23 eV (mass 0.092) lets the electrons spread and turns the 9% into about 6%; a barrier permittivity of 12.05 alone turns it into about 7%. Correlation is still left out. A gate at 150 nm takes about 20% of the total charge. Exact cancellation then holds for sheet and gate together, not for the sheet alone. The numerical output lists the values used.

## Table of computed values

```
ion-sheet distance d = 30.0 nm; well width = 10.0 nm
sheet density = 3.00e+11 cm^-2; gate distance = 150 nm
effective mass = 0.067 m_e; relative permittivity = 12.9
peak excess density = 1.768e+10 cm^-2
peak induced charge = -2.833e-03 uC/cm2
r =    0 nm: excess density = 1.768e+10 cm^-2, enclosed charge = -0.0000 e
r =   15 nm: excess density = 1.265e+10 cm^-2, enclosed charge = -0.1056 e
r =   30 nm: excess density = 6.252e+09 cm^-2, enclosed charge = -0.2929 e
r =   60 nm: excess density = 1.582e+09 cm^-2, enclosed charge = -0.5528 e
r =   90 nm: excess density = 5.592e+08 cm^-2, enclosed charge = -0.6838 e
total induced charge by quadrature = -1.00000000 e
total, Thomas-Fermi sheet = -1.00000000 e
radius holding half the charge = 52.0 nm
radius holding 90% of the charge = 298.5 nm
sheet electrons inside half-charge radius = 25.4
largest in-plane potential left / bare peak, perfect sheet = 2.3e-15
Fermi energy = 10.72 meV; r_s = 1.011
bare ion potential at sheet = 3.72 meV
residual potential, Thomas-Fermi sheet = 0.485 meV
residual / bare potential = 0.130
screening length, Thomas-Fermi = 5.09 nm
screening length with exchange = 2.78 nm
screening length at 300 K = 15.01 nm
kT at 4 K = 0.345 meV; at 300 K = 25.85 meV
peak density relative to the perfect thin sheet:
  Thomas-Fermi, thin layer = 0.767
  Thomas-Fermi, finite thickness = 0.840
  Thomas-Fermi with exchange, thin layer = 0.853
  Thomas-Fermi at 300 K, thin layer = 0.555
  perfect sheet with gate = 0.9951
charge on sheet with gate = -0.8000 e
2 k_F d = 8.24; peak weight above 2 k_F = 2.44e-03
peak excess density / sheet density = 0.0589
```
